# A single Gaussian and the mass-velocity term: does minimisation work?

## The problem

One electron moves around a fixed point nucleus of charge \(Z\). In Hartree atomic units, with \(c=137.036\), its Hamiltonian is taken to be

\[
H=\frac{p^2}{2}-\frac{Z}{r}-\frac{p^4}{8c^2}.
\]

The last part is the mass-velocity term. It comes from expanding the relativistic kinetic energy,

\[
\sqrt{c^4+c^2p^2}-c^2=\frac{p^2}{2}-\frac{p^4}{8c^2}+\cdots ,
\]

and stopping at the second term. The trial function is the normalised s Gaussian

\[
\phi(r)=\left(\frac{2\alpha}{\pi}\right)^{3/4}e^{-\alpha r^2},\qquad \alpha>0 .
\]

(a) Find \(E(\alpha)=\langle\phi|H|\phi\rangle\). (b) Decide what minimising \(E(\alpha)\) over all \(\alpha>0\) says about the ground state of \(H\). Use \(Z=20\) as a model charge and the one-electron ion of erbium, \(Z=68\), as a heavy case.

## A tempting solution

The Gaussian means give

\[
E(\alpha)=\frac{3\alpha}{2}-2Z\sqrt{\frac{2\alpha}{\pi}}-\frac{15\alpha^2}{8c^2}.
\]

This formula is correct and is derived below. The argument then continues as follows.

"Without the last term, setting \(dE/d\alpha=0\) gives \(3/2=Z\sqrt{2/(\pi\alpha)}\), so \(\alpha=8Z^2/(9\pi)\). At this exponent the last term is smaller than the others by a factor of order \((Z/c)^2\), so it can only shift the minimum slightly. For \(Z=20\), solving \(dE/d\alpha=0\) with the term included gives \(\alpha=116.78\) bohr\(^{-2}\), where

\[
E=175.170-344.893-1.362=-171.085\ \text{hartree}.
\]

The curvature there is positive, so this is the minimum. By the variational principle it is an upper bound to the ground-state energy, and a larger basis will converge to that energy from above."

## Where the fault lies

The arithmetic is right. The stationary point exists, and it is a minimum in its neighbourhood. The fault is the step from a local minimum to the lowest value over all \(\alpha\).

The correction was judged small at \(\alpha\) of order \(Z^2\), but \(\alpha\) is free. The ratio of the mass-velocity mean to the kinetic mean is

\[
\frac{15\alpha^2/(8c^2)}{3\alpha/2}=\frac{5\alpha}{4c^2},
\]

which grows without limit. A term that is small at one exponent need not be small throughout the variational space.

The appeal to the variational principle has a second gap. That principle says that no trial energy lies below the lowest energy, provided that a lowest energy exists. Its existence was assumed.

## The energy, step by step

**Moments.** Let \(J_n=\int_0^\infty r^n e^{-2\alpha r^2}dr\). Integration by parts gives \(J_{n+2}=\frac{n+1}{4\alpha}J_n\). The two integrals needed are

\[
J_1=\frac{1}{4\alpha},\qquad J_2=\frac{\sqrt\pi}{4(2\alpha)^{3/2}} .
\]

The norm is \(4\pi(2\alpha/\pi)^{3/2}J_2=1\), as required. Since the radial density is proportional to \(r^2e^{-2\alpha r^2}\),

\[
\langle r^2\rangle=\frac{J_4}{J_2}=\frac{3}{4\alpha},\qquad
\langle r^4\rangle=\frac{5}{4\alpha}\,\frac{3}{4\alpha}=\frac{15}{16\alpha^2},
\]

\[
\left\langle\frac1r\right\rangle=\frac{J_1}{J_2}
=\frac{(2\alpha)^{3/2}}{\alpha\sqrt\pi}=2\sqrt{\frac{2\alpha}{\pi}} .
\]

**Kinetic mean.** The gradient has magnitude \(2\alpha r\phi\), so

\[
\langle p^2\rangle=\int|\nabla\phi|^2d^3r=4\alpha^2\langle r^2\rangle=3\alpha .
\]

**Fourth power of the momentum.** The function is smooth and decays rapidly, so two integrations by parts leave no boundary terms and \(\langle p^4\rangle=\int|\nabla^2\phi|^2d^3r\). From \(\phi'=-2\alpha r\phi\) and \(\phi''=(4\alpha^2r^2-2\alpha)\phi\),

\[
\nabla^2\phi=\phi''+\frac{2}{r}\phi'=(4\alpha^2r^2-6\alpha)\phi .
\]

Squaring and averaging,

\[
\begin{aligned}
\langle p^4\rangle&=16\alpha^4\langle r^4\rangle-48\alpha^3\langle r^2\rangle+36\alpha^2\\
&=15\alpha^2-36\alpha^2+36\alpha^2=15\alpha^2 .
\end{aligned}
\]

Momentum space confirms this. The Fourier transform of \(\phi\) is proportional to \(e^{-p^2/(4\alpha)}\), so the normalised momentum density is

\[
n(p)=(2\pi\alpha)^{-3/2}e^{-p^2/(2\alpha)} .
\]

Each Cartesian component is normally distributed with variance \(\alpha\). Three terms \(\langle p_x^4\rangle=3\alpha^2\) and six terms \(\langle p_x^2p_y^2\rangle=\alpha^2\) again add to \(15\alpha^2\). This is larger than \(\langle p^2\rangle^2=9\alpha^2\), because the momentum has a spread.

Multiplying the three means by \(1/2\), \(-Z\) and \(-1/(8c^2)\) gives the answer to part (a):

\[
E(\alpha)=\frac{3\alpha}{2}-2Z\sqrt{\frac{2\alpha}{\pi}}-\frac{15\alpha^2}{8c^2}.
\]

## There is no lower bound

The nuclear term is negative, so dropping it raises the energy:

\[
E(\alpha)<\frac{3\alpha}{2}-\frac{15\alpha^2}{8c^2}.
\]

Take \(\alpha\ge 8c^2/5\), which is 30046 bohr\(^{-2}\). Then \(15\alpha/(8c^2)\ge3\), so the subtracted term is at least \(3\alpha\), and

\[
E(\alpha)<\frac{3\alpha}{2}-3\alpha=-\frac{3\alpha}{2}.
\]

For any \(M>0\), every \(\alpha\) larger than both \(8c^2/5\) and \(2M/3\) gives \(E(\alpha)<-M\). The energy therefore falls without bound, for every \(Z>0\).

This settles part (b). Suppose a self-adjoint Hamiltonian acts as \(H\) on these Gaussians and has a lowest energy \(E_0\). Every normalised Gaussian would then have \(E(\alpha)\ge E_0\), which has just been contradicted. Minimisation has no ground state to find, and \(-171.085\) hartree is not an estimate of one.

## The shape of the curve

The fall need not begin at small \(\alpha\). Put \(\alpha=Z^2s^2\) with \(s>0\), and \(\lambda=(Z/c)^2\). Then

\[
\frac{E}{Z^2}=\frac32s^2-2\sqrt{\frac2\pi}\,s-\frac{15}{8}\lambda s^4,
\]

\[
\frac{1}{Z^2}\frac{dE}{ds}=2\left[g(s)-\sqrt{\frac2\pi}\right],\qquad
g(s)=\frac32s-\frac{15}{4}\lambda s^3 .
\]

The function \(g\) starts at zero, rises to one maximum and then falls to \(-\infty\). Its maximum follows from \(\frac32-\frac{45}{4}\lambda s^2=0\), so \(s_m^2=2/(15\lambda)\), and

\[
g(s_m)=s_m\left(\frac32-\frac{15}{4}\cdot\frac{2}{15}\right)=s_m .
\]

There are two turning points if \(s_m>\sqrt{2/\pi}\), which means

\[
\lambda<\frac{\pi}{15},\qquad\text{or}\qquad Z<c\sqrt{\frac{\pi}{15}}=62.71 .
\]

The slope is then negative, positive and negative in turn: a local minimum, a barrier, and the final fall. Above this charge the slope is negative at every \(\alpha\). A numerical count for \(\alpha\) between \(0.01Z^2\) and \(1000Z^2\) found two turning points at \(Z=62\) and none at \(Z=63\).

The limit \(Z\ll c\) shows what sets the two points. Near the minimum the term in \(\lambda\) can be dropped, which leaves \(\alpha\to8Z^2/(9\pi)\) and \(E\to-4Z^2/(3\pi)\). Near the barrier top the nuclear term can be dropped instead. Then \(\frac32=\frac{15\alpha}{4c^2}\), so

\[
\alpha\to\frac{2c^2}{5},\qquad
E\to\frac{3c^2}{5}-\frac{3c^2}{10}=\frac{3c^2}{10}.
\]

With \(c^2=18778.87\) hartree these limits are about 7512 bohr\(^{-2}\) and 5634 hartree. For \(Z=20\) the full formula puts the top at 6522 bohr\(^{-2}\) and 2958 hartree. The difference is large because the neglected attraction is smaller than the retained terms by a factor of order \(Z/c\), not \((Z/c)^2\).

The barrier explains why the tempting solution looks sound. A search that starts near the nonrelativistic exponent can settle in the local minimum and give no sign of the region beyond.

## Erbium: no minimum at all

For \(Z=68\) the charge is above the threshold of \(H\) as defined, that is, without the Darwin term considered below. The energies in hartree are:

| \(\alpha\) (bohr\(^{-2}\)) | kinetic | nuclear | mass-velocity | \(E\) |
|---|---|---|---|---|
| \(10^3\) | 1500.0 | −3431.5 | −99.8 | −2031.3 |
| \(10^4\) | 15000.0 | −10851.2 | −9984.6 | −5835.9 |
| \(10^5\) | 150000.0 | −34314.6 | −998462.9 | −882777.5 |

Each tenfold increase in \(\alpha\) multiplies the three terms by \(10\), \(\sqrt{10}\) and \(100\), and the last factor wins.

The Dirac equation with a point nucleus gives the 1s energy

\[
E_D=c^2\left[\sqrt{1-(Z/c)^2}-1\right]=-2475.11\ \text{hartree}=-67.351\ \text{keV}.
\]

This reference omits nuclear size, recoil and radiative corrections. The Gaussian energy passes below it at \(\alpha=4091\) bohr\(^{-2}\). Nothing special happens there: the curve crosses the reference and continues down.

## The physical cause

Write the untruncated kinetic energy as \(c^2w\), with \(w=\sqrt{1+p^2/c^2}-1\). Then \(p^2/(2c^2)=w+w^2/2\), and the truncated kinetic energy \(t(p)\) obeys

\[
\begin{aligned}
\frac{t(p)}{c^2}&=\frac{p^2}{2c^2}-\frac12\left(\frac{p^2}{2c^2}\right)^2
=w+\frac{w^2}{2}-\frac12\left(w+\frac{w^2}{2}\right)^2\\
&=w-\frac{w^3}{2}-\frac{w^4}{8}.
\end{aligned}
\]

Truncation therefore lowers the kinetic energy at every nonzero momentum. The loss is slight for \(p\ll c\). Beyond \(p=c\) the series in \(p^2/c^2\) no longer converges, and beyond \(p=2c\) the truncated form

\[
t(p)=\frac{p^2}{2}\left(1-\frac{p^2}{4c^2}\right)
\]

is negative. The fall starts earlier, at the maximum of \(t\): above \(p=\sqrt2\,c\) a faster electron is already assigned less energy.

A tight Gaussian has a wide momentum distribution and reaches this region. The probability of \(p>2c\) is \(3.4\times10^{-16}\) at \(\alpha=10^3\) bohr\(^{-2}\), but 0.861 at \(10^5\). At the larger exponent, momenta below \(2c\) contribute \(+908\) hartree to the mean of \(t\), and momenta above \(2c\) contribute \(-849371\) hartree. The collapse comes from the second part. It is not an attraction to the nucleus: the proof above discarded the nuclear term.

The untruncated kinetic energy behaves differently. It is at least \(cp-c^2\), and the momentum density gives

\[
\langle p\rangle=\frac{4\pi}{(2\pi\alpha)^{3/2}}\int_0^\infty p^3e^{-p^2/(2\alpha)}dp
=\frac{8\pi\alpha^2}{(2\pi\alpha)^{3/2}}=2\sqrt{\frac{2\alpha}{\pi}} .
\]

With the same nuclear attraction, the mean energy satisfies

\[
E_{\rm root}(\alpha)\ge2(c-Z)\sqrt{\frac{2\alpha}{\pi}}-c^2 .
\]

On these Gaussians it is bounded below for \(Z<c\). This does not prove a bound for all trial functions. For erbium the single-Gaussian minimum is \(-2155.5\) hartree at \(\alpha=1917\) bohr\(^{-2}\), and the energy has risen to \(+19089\) hartree by \(10^5\). That minimum is far from the lowest energy of this operator. With exponents \(50\times2.5^k\) bohr\(^{-2}\) the erbium energy is \(-3138.6\) hartree with 18 functions and \(-3141.2\) with 24, well below the Dirac value. For \(Z=100\), although \(Z<c\), the same basis gives \(-22297\) and \(-120843\) hartree: the square-root operator with a point nucleus is known to be bounded below only up to \(Z=2c/\pi\approx87\).

## Two repairs that fail

**The Darwin term.** The companion correction at the same order is \(\nabla^2V/(8c^2)\). For \(V=-Z/r\) this is \(\pi Z\delta(\mathbf r)/(2c^2)\), with mean

\[
\frac{\pi Z}{2c^2}|\phi(0)|^2=\frac{\pi Z}{2c^2}\left(\frac{2\alpha}{\pi}\right)^{3/2}.
\]

It is positive but grows only as \(\alpha^{3/2}\). Equating it to \(15\alpha^2/(8c^2)\) gives \(\sqrt\alpha=\frac{8Z}{15}\sqrt{2/\pi}\), hence \(\alpha=128Z^2/(225\pi)\), or 837 bohr\(^{-2}\) for erbium. Beyond that exponent the mass-velocity term is the larger. At \(10^5\) bohr\(^{-2}\) the total with the Darwin term is still \(-791413\) hartree. The term does change the shape of the curve. With it, erbium regains a local minimum of about \(-2011\) hartree near \(\alpha=1600\) bohr\(^{-2}\) and a barrier of about \(-1640\) hartree near \(5400\), and the charge above which both vanish moves from 62.71 to between 80 and 85. The fall beyond the barrier remains.

**A nucleus of finite size.** Spreading the nuclear charge removes the singularity of \(V\) but leaves \(V\le0\), which is all that the proof needs. A uniformly charged sphere with a rough radius of 6.6 fm raises the erbium energy at \(\alpha=10^6\) bohr\(^{-2}\) by 670 hartree, against a total of about \(-9.8\times10^7\).

## What a larger basis does

For unnormalised Gaussians with exponents \(a\) and \(b\), put \(P=a+b\). Their overlap is \(S=(\pi/P)^{3/2}\), and under the weight \(e^{-Pr^2}\) the moments are \(3/(2P)\) and \(15/(4P^2)\). Therefore

\[
\begin{aligned}
\langle a|p^4|b\rangle
&=\int(4a^2r^2-6a)(4b^2r^2-6b)e^{-Pr^2}d^3r\\
&=S\left[\frac{60a^2b^2}{P^2}-24abP\cdot\frac{3}{2P}+36ab\right]
=\frac{60a^2b^2}{P^2}S .
\end{aligned}
\]

For \(Z=20\), take the exponents \(20,60,180,\ldots\) bohr\(^{-2}\), each three times the last. The lowest eigenvalue of \(H\) is \(-198.82\) hartree with four functions, \(-203.43\) with five, \(-205.84\) with six, \(-21903\) with seven and \(-433030\) with eight. Five functions already give less than the Dirac value, \(-201.08\) hartree, but that alone does not show collapse. \(H\) omits the positive Darwin term, and the first-order energy without that term is \(-205.33\) hartree, from the mass-velocity shift found in the next section. Six functions already give less than that, and 1.5 hartree less than the first-order energy in the same basis, \(-204.29\) hartree. The collapse is plain at seven functions. The seventh function has exponent 14580 bohr\(^{-2}\), which lies beyond the barrier, and its own mean energy is already about \(-3209\) hartree. The barrier does not protect the calculation, since diagonalisation does not move along one curve in \(\alpha\): the lowest eigenvalue cannot lie above the mean energy of any function in the basis. An exponent beyond the barrier is not even needed, because differences of Gaussians with close exponents carry higher momenta than any one of them. With the largest exponent held at 4860 bohr\(^{-2}\), below the barrier top, a ratio of 1.6 between exponents (12 functions) gives \(-1027\) hartree and a ratio of 1.35 (19 functions) gives \(-27644\). A reasonable result in a small basis is no evidence of convergence.

## The use that remains valid

The mass-velocity term can serve as a first-order correction, averaged over a fixed nonrelativistic state. For \(\psi=\sqrt{Z^3/\pi}\,e^{-Zr}\), one has \(\nabla^2\psi=(Z^2-2Z/r)\psi\), \(\langle1/r\rangle=Z\) and \(\langle1/r^2\rangle=2Z^2\), so

\[
\langle p^4\rangle=Z^4-4Z^3\cdot Z+4Z^2\cdot2Z^2=5Z^4 .
\]

The mass-velocity shift is \(-5Z^4/(8c^2)\). Since \(|\psi(0)|^2=Z^3/\pi\), the Darwin shift is \(+Z^4/(2c^2)\). For \(Z=20\),

\[
-200-5.3251+4.2601=-201.0650\ \text{hartree}.
\]

The Dirac energy is \(-201.0765\) hartree, lower by 0.0115. Expanding its square root gives \(-Z^2/2-Z^4/(8c^2)-Z^6/(16c^4)-\cdots\). The first two terms are the result just found, and the third, \(-0.0113\) hartree, accounts for most of the difference. The state is held fixed here, so it cannot contract into the region where the expansion fails.

## From the bare ion to an erbium compound

Erbium in a compound keeps most of its electrons, so the bare-ion energies above are not energies of such a compound. The neglected repulsion would not stop the collapse in a simple electrostatic estimate. The potential of a Gaussian charge cloud is greatest at its centre, where it equals \(\langle1/r\rangle\). Repulsion from \(N-1\) other electrons thus adds at most \(2(N-1)\sqrt{2\alpha/\pi}\), which loses to \(\alpha^2\). The estimate leaves out exchange and the orthogonality of the orbitals. Within it, the truncated kinetic energy cannot be used in an unrestricted variational calculation, and restricting the basis to diffuse functions only hides the fault. A replacement must do more than stay positive: for a point nucleus its mean must grow fast enough with \(\alpha\) to balance the nuclear attraction, which grows as \(\sqrt\alpha\). That condition is necessary but not sufficient, as the square-root form at \(Z=100\) shows. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
speed of light c = 137.035999 a.u.; c^2 = 18778.87 hartree
1 hartree = 0.02721139 keV
critical charge c sqrt(pi/15) = 62.714
Z = 20: turning points of E(alpha) = 2
Z = 62: turning points of E(alpha) = 2
Z = 63: turning points of E(alpha) = 0
Z = 68: turning points of E(alpha) = 0
proof threshold 8c^2/5 = 30046.2 bohr^-2
kinetic + mass-velocity = 0 at alpha = 15023.1 bohr^-2
Erbium one-electron ion, Z = 68; energies in hartree
alpha (bohr^-2): kinetic, nuclear, mass-velocity, total E
1000: 1500.0, -3431.5, -99.8, -2031.3
10000: 15000.0, -10851.2, -9984.6, -5835.9
100000: 150000.0, -34314.6, -998462.9, -882777.5
1000000: 1500000.0, -108512.3, -99846289.6, -98454801.9
alpha (bohr^-2): Darwin, E + Darwin, E with root kinetic energy
1000: 91.4, -1939.9, -2016.7
10000: 2889.2, -2946.6, -175.7
100000: 91365.0, -791412.5, 19088.8
1000000: 2889213.5, -95565588.4, 92401.2
E at alpha = 1e6 bohr^-2: -2679091.6 keV
nonrelativistic 1s energy = -2312.0 hartree
Dirac 1s energy, point nucleus = -2475.11 hartree
the same = -67.351 keV
E passes the Dirac energy at alpha = 4091.1 bohr^-2
Darwin = |mass-velocity| at alpha = 837.3 bohr^-2
root-kinetic Gaussian minimum: alpha = 1917 bohr^-2
root-kinetic minimum energy = -2155.5 hartree
probability of p > 2c at alpha = 1e3 bohr^-2: 3.42e-16
probability of p > 2c at alpha = 1e5 bohr^-2: 0.8611
truncated kinetic at 1e5 bohr^-2, p < 2c: 907.7 hartree
truncated kinetic at 1e5 bohr^-2, p > 2c: -849370.6 hartree
rough nuclear radius (A = 166) = 6.6 fm
finite-nucleus shift at 1e6 bohr^-2 = 670 hartree
Model charge Z = 20
local minimum: alpha = 116.78 bohr^-2, E = -171.085 hartree
barrier top: alpha = 6522.0 bohr^-2, E = 2958.4 hartree
basis size, largest exponent (bohr^-2), lowest eigenvalue (hartree)
4, 540, -198.82
5, 1620, -203.43
6, 4860, -205.84
7, 14580, -21902.67
8, 43740, -433030.25
1s first-order mass-velocity shift = -5.3251 hartree
1s first-order Darwin shift = 4.2601 hartree
1s energy to first order = -201.0650 hartree
Dirac 1s energy for Z = 20: -201.0765 hartree
```
